# The Thomas–Reiche–Kuhn sum rule: proof, conditions and numerical tests: test program

```python
"""Thomas-Reiche-Kuhn sum rule, Hartree atomic units.
Tests: symbolic double commutators; explicit sums over states for hydrogen,
an interacting two-electron model, a nonlocal potential, box and ring;
H2CO with a local (LDA) and a nonlocal (Hartree-Fock) one-electron operator."""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.spatial.distance import cdist
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
print(f"1 hartree = {HARTREE_EV:.4f} eV")

# ---------- 1. symbolic commutators ----------
def double_comm(H, Da, Db, psi):
    inner = lambda f: H(Db*f) - Db*H(f)
    return sp.expand(Da*inner(psi) - inner(Da*psi))

for N in (1, 2, 3):
    r = [sp.symbols(f"x{i} y{i}") for i in range(N)]
    allv = [c for ri in r for c in ri]
    psi, V = sp.Function("psi")(*allv), sp.Function("V")(*allv)
    A = [sp.Function("Ax"), sp.Function("Ay")]
    def H(f):
        out = V*f
        for ri in r:
            for a in range(2):
                pi = lambda g: -sp.I*sp.diff(g, ri[a]) + A[a](*ri)*g
                out += pi(pi(f))/2
        return out
    D = [sum(ri[a] for ri in r) for a in range(2)]
    assert sp.expand(double_comm(H, D[0], D[0], psi) - N*psi) == 0
    assert double_comm(H, D[0], D[1], psi) == 0
X = sp.symbols("x y z")
psi, xi = sp.Function("psi")(*X), sp.Function("xi")(*X)
for a in range(3):  # each component xi*L_a of the spin-orbit term
    b, c = (a+1) % 3, (a+2) % 3
    La = lambda f: -sp.I*xi*(X[b]*sp.diff(f, X[c]) - X[c]*sp.diff(f, X[b]))
    assert double_comm(La, X[0], X[0], psi) == 0
lap = lambda f: sum(sp.diff(f, c, 2) for c in X)
res = double_comm(lambda f: lap(lap(f)), X[0], X[0], psi)
assert sp.expand(res + 4*lap(psi) + 8*sp.diff(psi, X[0], 2)) == 0
print("symbolic: [Da,[H,Db]] = N delta_ab (N=1,2,3); L.S gives 0; p^4 gives 4p^2+8px^2")

# ---------- 2. hydrogen 1s -> p, B-splines in a large sphere ----------
R, M, k = 300.0, 150, 6
br = R*(np.arange(M+1)/M)**2
t = np.concatenate([[0.0]*k, br, [R]*k])
spl = BSpline(t, np.eye(len(t)-k-1), k)
gx, gw = np.polynomial.legendre.leggauss(10)
dr = np.diff(br)
rr = (br[:-1, None] + dr[:, None]*(gx+1)/2).ravel()
ww = (dr[:, None]*gw/2).ravel()
B, dB = spl(rr)[:, 1:-1], spl.derivative()(rr)[:, 1:-1]
mat = lambda g: B.T @ ((ww*g)[:, None]*B)
S, T = mat(np.ones_like(rr)), 0.5*dB.T @ (ww[:, None]*dB)
Es, Cs = eigh(T + mat(-1/rr), S)
Ep, Cp = eigh(T + mat(-1/rr + 1/rr**2), S)
rad = Cp.T @ mat(rr) @ Cs[:, 0]
fH = 2*(Ep - Es[0])*rad**2/3
assert abs(Es[0] + 0.5) < 1e-7 and abs(fH[0] - 2**13/3**9) < 1e-6
assert abs(fH.sum() - 1) < 1e-6
print(f"H: sphere radius {R:.0f} bohr, E(1s) = {Es[0]:.6f} Eh, E(2p) = {Ep[0]:.6f} Eh")
print(f"H: 1s-2p gap = {Ep[0]-Es[0]:.6f} Eh = {(Ep[0]-Es[0])*HARTREE_EV:.3f} eV")
print(f"H: |<2p0|z|1s>| = {abs(rad[0])/np.sqrt(3):.6f} bohr; 2^13/3^9 = {2**13/3**9:.6f}")
print("H: f(2p,3p,4p,5p) =", " ".join(f"{v:.5f}" for v in fH[:4]))
print(f"H: bound {fH[Ep<0].sum():.3f}, continuum {fH[Ep>0].sum():.3f}, total {fH.sum():.7f}")

# ---------- 3. two electrons in 1D, singlet space, sinc grid ----------
def sinc_kinetic(n, h):
    d = np.subtract.outer(np.arange(n), np.arange(n))
    Tm = (-1.0)**np.abs(d)/(h*h*np.where(d == 0, 1, d)**2)
    np.fill_diagonal(Tm, np.pi**2/(6*h*h))
    return Tm

h = 0.5
x = np.arange(-12, 12 + h/2, h)
n = len(x)
h1 = sinc_kinetic(n, h) + np.diag(-2/np.sqrt(x**2 + 1))
E_ion = eigh(h1, eigvals_only=True)[0]
I, J = np.triu_indices(n)
cn = np.where(I == J, 0.5, np.sqrt(0.5))
eye = np.eye(n)
ix = np.ix_
H0 = 2*np.outer(cn, cn)*(h1[ix(I, I)]*eye[ix(J, J)] + eye[ix(I, I)]*h1[ix(J, J)]
                         + h1[ix(I, J)]*eye[ix(J, I)] + eye[ix(I, J)]*h1[ix(J, I)])
Dg = x[I] + x[J]
print(f"1D model: Z = 2, softening 1 bohr, h = {h} bohr, |x| <= 12 bohr, {len(I)} singlets")
for lam in (0.0, 1.0):
    E, C = eigh(H0 + np.diag(lam/np.sqrt((x[I]-x[J])**2 + 1)))
    d0 = C.T @ (Dg*C[:, 0])
    f0 = 2*(E - E[0])*d0**2
    assert abs(f0.sum() - 2) < 1e-4  # grid and edge error
    print(f"  repulsion x{lam:.0f}: E0 = {E[0]:.5f} Eh, E1 = {E[1]:.5f} Eh, "
          f"f10 = {f0[1]:.5f}, sum = {f0.sum():.5f}")
f1 = 2*(E - E[1])*(C.T @ (Dg*C[:, 1]))**2
assert abs(f1.sum() - 2) < 1e-4 and f1[0] < 0
print(f"  |<1|D|0>| = {abs(d0[1]):.5f} bohr, ionization threshold = {E_ion:.5f} Eh")
print(f"  from ground: below threshold {f0[E<E_ion].sum():.4f}, above {f0[E>=E_ion].sum():.4f}")
print(f"  from state 1: down {f1[0]:.5f}, up {f1[2:].sum():.5f}, sum {f1.sum():.5f}")

# ---------- 4. nonlocal separable term W = -g |chi><chi| ----------
h = 0.2
x = np.arange(-20, 20 + h/2, h)
g = 0.5
chi = np.exp(-(x - 0.5)**2/2)/np.pi**0.25
E, C = eigh(sinc_kinetic(len(x), h) + np.diag(-1/np.sqrt(x**2 + 1)) - g*h*np.outer(chi, chi))
S_nl = np.sum(2*(E - E[0])*(C.T @ (x*C[:, 0]))**2)
m0, m1, m2 = (np.sum(np.sqrt(h)*C[:, 0]*chi*x**p) for p in range(3))
S_form = 1 + 2*g*(m0*m2 - m1**2)
assert abs(S_nl - S_form) < 1e-6 and S_nl > 1.1
print(f"nonlocal: g = {g} Eh, chi Gaussian, centre 0.5 bohr, width 1 bohr, E0 = {E[0]:.5f} Eh")
print(f"  |m0|,|m1|,|m2| = {abs(m0):.5f}, {abs(m1):.5f} bohr, {abs(m2):.5f} bohr^2")
print(f"  sum over states {S_nl:.6f}, kernel formula {S_form:.6f}")

# ---------- 5. hard-wall box and ring, L = 1 bohr ----------
gx, gw = np.polynomial.legendre.leggauss(400)
u, w = (gx + 1)/2, gw/2
nn = np.arange(2, 101)
xn = 2*np.sin(np.pi*np.outer(nn, u)) @ (w*u*np.sin(np.pi*u))
fb = (nn**2 - 1)*np.pi**2*xn**2
assert abs(fb.sum() - 1) < 1e-5  # omitted tail about 1e-6
kn = 2*np.pi*np.arange(1, 21)
fr = kn**2*np.abs(np.exp(-1j*np.outer(kn, u)) @ (w*u))**2
assert np.allclose(fr, 1, atol=1e-9)
print(f"box L = 1 bohr: f(1-2) = {fb[0]:.5f}, f(1-4) = {fb[2]:.5f}, sum to n=100 {fb.sum():.5f}")
print(f"ring L = 1 bohr: each f = {fr[0]:.5f}, sum over |n| <= 20 = {2*fr.sum():.3f}")

# ---------- 6. H2CO ----------
geom = "C 0 0 0; O 0 0 1.21; H 0 0.94 -0.59; H 0 -0.94 -0.59"
print("H2CO (angstrom):", geom)

def extended(el):
    """Uncontracted cc-pVDZ s sets (on C and O also p) plus shells of l+1
    that represent x*phi in part: r^2-weighted s terms are not added."""
    prim = gto.uncontract(gto.basis.load("cc-pvdz", el))
    ex = lambda l: sorted({b[1][0] for b in prim if b[0] == l})
    s, p = ex(0), ex(1)
    if el == "H":
        sh = [(0, s), (1, s[:3])]
    else:
        sh = [(0, s), (1, p + [e for e in s if 1.5*p[-1] < e < 150]), (2, p[:3])]
    return [[l, [e, 1.0]] for l, es in sh for e in es]

def orbital_sums(mf):
    o = mf.mo_occ > 0
    Co, Cv = mf.mo_coeff[:, o], mf.mo_coeff[:, ~o]
    d = np.einsum("pi,xpq,qa->xia", Co, mf.mol.intor("int1e_r"), Cv, optimize=True)
    de = mf.mo_energy[~o][None, :] - mf.mo_energy[o][:, None]
    return (4*de*d**2).sum(axis=2)  # shape (3, nocc)

def run(mf, eri=None):
    mf.chkfile, mf.conv_tol, mf._eri = None, 1e-7, eri
    mf.kernel()
    assert mf.converged
    return mf

def lda(mol):
    mf = dft.RKS(mol)
    mf.xc, mf.grids.level = "lda,vwn", 2
    return run(mf)

small = gto.M(atom=geom, basis="cc-pvdz", verbose=0)
big = gto.M(atom=geom, basis={e: extended(e) for e in "COH"}, verbose=0)
Ne = big.nelectron
fs = orbital_sums(lda(small))
mk = lda(big)
fk = orbital_sums(mk)
mh = run(scf.RHF(big), mk._eri)
fh = orbital_sums(mh)
avg = lambda f: f.sum()/3
print(f"N = {Ne}; basis sizes: cc-pVDZ {small.nao}, extended {big.nao}")
for name, f in (("LDA cc-pVDZ", fs), ("LDA extended", fk), ("HF extended", fh)):
    sx = f.sum(axis=1)
    print(f"{name}: Sx,Sy,Sz = {sx[0]:.3f} {sx[1]:.3f} {sx[2]:.3f}, mean {avg(f):.3f}")
    per = f.mean(axis=0)
    print(f"  from O1s {per[0]:.3f}, C1s {per[1]:.3f}, valence {per[2:].sum():.3f}")
assert abs(avg(fk) - Ne) < 0.5          # tolerance of about 3 % for basis error
assert abs(avg(fk) - Ne) < abs(avg(fs) - Ne)

# exchange correction by quadrature over pairs of points
grid = dft.gen_grid.Grids(big)
grid.atom_grid, grid.prune = (30, 86), None
grid.build()
Co = mh.mo_coeff[:, mh.mo_occ > 0]
phi = big.eval_gto("GTOval", grid.coords) @ Co
w, xyz = grid.weights, grid.coords
q0 = q1 = q2 = 0.0
for a in range(0, len(w), 500):
    G = (phi[a:a+500] @ phi.T)**2
    dist = cdist(xyz[a:a+500], xyz)
    q0 += w[a:a+500] @ G @ w
    G *= dist
    q1 += w[a:a+500] @ G @ w
    G *= dist
    q2 += w[a:a+500] @ G @ w
roo = np.einsum("pi,xpq,qj->xij", Co, big.intor("int1e_r"), Co, optimize=True)
q2_exact = 2*(np.trace(Co.T @ big.intor("int1e_r2") @ Co) - np.sum(roo**2))
assert abs(q0/(Ne/2) - 1) < 1e-2 and abs(q2/q2_exact - 1) < 2e-2  # coarse grid
Delta = 2*q1/3
print(f"grid check: int rho^2 = {q0:.3f} (exact {Ne//2}); "
      f"r12^2 moment {q2:.2f} vs {q2_exact:.2f} bohr^2")
print(f"int rho^2 r12 = {q1:.3f} bohr, Delta = {Delta:.3f}, N + Delta = {Ne+Delta:.3f}")
print(f"mean r12 in the exchange hole = {q1/q0:.3f} bohr")
print(f"deviations: LDA ext {100*(avg(fk)/Ne-1):.2f} %, cc-pVDZ {100*(avg(fs)/Ne-1):.1f} %, "
      f"HF vs N+Delta {100*(avg(fh)/(Ne+Delta)-1):.2f} %")
assert abs(avg(fh) - (Ne + Delta)) < 0.7  # tolerance of about 3 % for basis error
assert avg(fh) - Ne > 2
print("ALL CHECKS PASSED")
```

Printed output:

```
1 hartree = 27.2114 eV
symbolic: [Da,[H,Db]] = N delta_ab (N=1,2,3); L.S gives 0; p^4 gives 4p^2+8px^2
H: sphere radius 300 bohr, E(1s) = -0.500000 Eh, E(2p) = -0.125000 Eh
H: 1s-2p gap = 0.375000 Eh = 10.204 eV
H: |<2p0|z|1s>| = 0.744936 bohr; 2^13/3^9 = 0.416197
H: f(2p,3p,4p,5p) = 0.41620 0.07910 0.02899 0.01394
H: bound 0.565, continuum 0.435, total 1.0000000
1D model: Z = 2, softening 1 bohr, h = 0.5 bohr, |x| <= 12 bohr, 1225 singlets
  repulsion x0: E0 = -2.96691 Eh, E1 = -2.25561 Eh, f10 = 1.85699, sum = 2.00000
  repulsion x1: E0 = -2.23828 Eh, E1 = -1.70463 Eh, f10 = 1.30797, sum = 2.00000
  |<1|D|0>| = 1.10702 bohr, ionization threshold = -1.48346 Eh
  from ground: below threshold 1.5635, above 0.4365
  from state 1: down -1.30797, up 3.30797, sum 2.00000
nonlocal: g = 0.5 Eh, chi Gaussian, centre 0.5 bohr, width 1 bohr, E0 = -1.12789 Eh
  |m0|,|m1|,|m2| = 0.97574, 0.41089 bohr, 0.77896 bohr^2
  sum over states 1.591234, kernel formula 1.591234
box L = 1 bohr: f(1-2) = 0.96067, f(1-4) = 0.03074, sum to n=100 1.00000
ring L = 1 bohr: each f = 1.00000, sum over |n| <= 20 = 40.000
H2CO (angstrom): C 0 0 0; O 0 0 1.21; H 0 0.94 -0.59; H 0 -0.94 -0.59
N = 16; basis sizes: cc-pVDZ 38, extended 110
LDA cc-pVDZ: Sx,Sy,Sz = 13.829 14.037 13.179, mean 13.682
  from O1s 0.437, C1s 0.609, valence 12.635
LDA extended: Sx,Sy,Sz = 16.105 16.177 16.093, mean 16.125
  from O1s 1.813, C1s 1.891, valence 12.421
HF extended: Sx,Sy,Sz = 22.559 22.872 23.760, mean 23.063
  from O1s 1.991, C1s 2.147, valence 18.925
grid check: int rho^2 = 7.999 (exact 8); r12^2 moment 22.25 vs 22.25 bohr^2
int rho^2 r12 = 10.425 bohr, Delta = 6.950, N + Delta = 22.950
mean r12 in the exchange hole = 1.303 bohr
deviations: LDA ext 0.78 %, cc-pVDZ -14.5 %, HF vs N+Delta 0.50 %
ALL CHECKS PASSED
```
